# The Cubic Law of Internal Photoemission from Silicon into Oxide: a numerical check

```python
"""Internal photoemission from a silicon valence band into silicon dioxide.

Result under test: a ramp of excited electrons, N = 2*(h nu - E)/W^2, and an
escape probability c*(E - barrier) give the yield c*x^3/(3*W^2), where
x = h nu - barrier is the excess energy.  The escape cone gives c = r/(4*V):
r = oxide mass / silicon mass, V = kinetic energy in silicon at the barrier.
Energies are in eV, lengths in nm, fields in V/nm unless a label says otherwise.
Material parameters are rough typical values or round model choices.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import beta

# Physical constants in eV and nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar2_over_m0 = const.hbar**2 / const.m_e / const.e * 1e18
temperature = 300.0
kT = const.k * temperature / const.e

# Model inputs
barrier_zero_field = 4.3
gap = 1.1
field = 0.1                 # 1 MV/cm
oxide_thickness = 50.0
breakdown_field = 1.0       # 10 MV/cm
eps_optical = 2.1
eps_oxide, eps_silicon = 3.9, 11.7
mass_oxide, mass_silicon = 0.4, 1.0
ramp_width = 3.0
absorption = 0.2            # per nm
escape_length = 2.0
oxide_path = 3.0
valence_density = 200.0     # electrons per nm^3
absorbed_power = 1e-3       # W/cm^2
photon = np.linspace(4.3, 5.0, 8)

# Image-force barrier
image = coulomb / (4 * eps_optical)
lowering = np.sqrt(coulomb * field / eps_optical)
top_position = np.sqrt(image / field)


def image_barrier(z):
    return -image / z - field * z


found = minimize_scalar(lambda z: -image_barrier(z), bounds=(0.1, 10),
                        method="bounded", options={"xatol": 1e-9})
assert abs(found.fun - lowering) < 1e-8
assert abs(found.x - top_position) < 1e-4

barrier = barrier_zero_field - lowering
V = barrier - gap
r = mass_oxide / mass_silicon
slope = r / (4 * V)
excess = photon - barrier
assert excess.min() > 0 and excess.max() < ramp_width
assert photon.min() - ramp_width > gap


def cubic_yield(x):
    return slope * x**3 / (3 * ramp_width**2)


def escape_probability(e):
    return 0.5 * (1 - np.sqrt(1 - r * e / (V + e)))


def counted_yield(x, n_energy=400, n_angle=10000):
    """Count directions whose normal energy in the oxide is positive."""
    e = (np.arange(n_energy) + 0.5) * x / n_energy
    window = r * x / V      # wide enough to hold every escaping direction
    mu = 1 - (np.arange(n_angle) + 0.5) * window / n_angle
    total = 0.0
    for energy in e:
        transverse = (V + energy) * (1 - mu**2) / r
        fraction = 0.5 * window * np.mean(energy - transverse > 0)
        total += 2 * (x - energy) / ramp_width**2 * fraction
    return total * x / n_energy


nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1) / 2, weights / 2


def cone_yield(x, edge_power=1.0, reflect=False):
    """Integrate over the full cone, optionally with abrupt-step reflection."""
    e = x * nodes
    normal = e[:, None] * nodes[None, :]**2
    d_normal = e[:, None] * 2 * nodes * weights
    kinetic = (V + e)[:, None]
    mu = np.sqrt(1 - r * (e[:, None] - normal) / kinetic)
    transmission = np.ones_like(mu)
    if reflect:
        speed_ratio = np.sqrt(normal / (r * kinetic * mu**2))
        transmission = 4 * speed_ratio / (1 + speed_ratio)**2
    p = 0.5 * np.sum(transmission * r / (2 * mu * kinetic) * d_normal, axis=1)
    n = (edge_power + 1) * (x - e)**edge_power / ramp_width**(edge_power + 1)
    return np.sum(n * p * x * weights)


def exponent(function, x):
    return np.log2(function(2 * x) / function(x))


# Yield law and its first correction against direct counting
small = 0.03
correction = 1 - (1 - r / 4) * small / (2 * V)
counted_small = counted_yield(small)
counted_exponent = exponent(counted_yield, small)
assert abs(counted_small / (cubic_yield(small) * correction) - 1) < 1e-3
assert abs(counted_exponent - 3) < 0.01
directions = -1 + (np.arange(1000000) + 0.5) * 2e-6
test_energy = 1.6
escaping = (directions > 0) & (
    (V + test_energy) * (1 - directions**2) / r < test_energy)
assert abs(np.mean(escaping) - escape_probability(test_energy)) < 2e-6

# General exponents, a square-root edge and an abrupt step
for a, b in [(1, 1), (0.5, 1), (1, 1.5)]:
    value = quad(lambda e: (0.7 - e)**a * e**b, 0, 0.7)[0]
    assert abs(value / (beta(a + 1, b + 1) * 0.7**(a + b + 1)) - 1) < 1e-6
root_exponent = exponent(lambda x: cone_yield(x, edge_power=0.5), 1e-4)
step_exponent = exponent(lambda x: cone_yield(x, reflect=True), 1e-5 * V)
assert abs(root_exponent - 2.5) < 0.003
assert abs(step_exponent - 3.5) < 0.01


def fitted_shift(yields):
    """Threshold from a straight line through cube roots, minus the barrier."""
    gradient, intercept = np.polyfit(photon, np.cbrt(yields), 1)
    return -intercept / gradient - barrier


cone_values = np.array([cone_yield(x) for x in excess])
counted_values = np.array([counted_yield(x) for x in excess])
cone_shift = fitted_shift(cone_values)
assert np.max(np.abs(counted_values / cone_values - 1)) < 1e-3
assert abs(fitted_shift(counted_values) - cone_shift) < 1e-3

# Transmission of a parabolic barrier from the Schrodinger equation


def parabola_transmission(energy, edge=15.0):
    k = np.sqrt(edge**2 + 2 * energy)
    dk = edge / k
    start = [1 / np.sqrt(k) + 0j, 1j * np.sqrt(k) - dk / (2 * k**1.5)]
    result = solve_ivp(lambda y, u: [u[1], -(y * y + 2 * energy) * u[0]],
                       (edge, -edge), start, method="DOP853",
                       rtol=1e-9, atol=1e-11)
    psi, dpsi = result.y[:, -1]
    wave = np.sqrt(k) * psi
    dwave = np.sqrt(k) * dpsi - dk * psi / (2 * np.sqrt(k))
    return 1 / abs(0.5 * (wave + dwave / (1j * k)))**2


for energy in (-0.2, 0.1):
    expected = 1 / (1 + np.exp(-2 * np.pi * energy))
    assert abs(parabola_transmission(energy) - expected) < 2e-3

hbar2_over_m = hbar2_over_m0 / mass_oxide
hbar_omega = np.sqrt(hbar2_over_m * 2 * field / top_position)
tunnel_width = hbar_omega / (2 * np.pi)

# The real image barrier just below its top, by its WKB action
depth = 0.002
root = np.sqrt((lowering + depth)**2 - 4 * field * image)
left = (lowering + depth - root) / (2 * field)
right = (lowering + depth + root) / (2 * field)
action = 2 * quad(lambda z: np.sqrt(max(
    2 * (image_barrier(z) + lowering + depth) / hbar2_over_m, 0)),
    left, right)[0]
assert abs(action / (depth / tunnel_width) - 1) < 0.02

# Effect of tunnelling on the cubic law, for a symmetric parabolic top only.
# The image barrier joined to silicon transmits less near its top, and its
# threshold error is positive, about +0.02 eV.
x_test = 0.5
grid = np.linspace(-1.0, x_test, 60001)
open_channel = 1 / (1 + np.exp(-grid / tunnel_width))
smooth_escape = cumulative_trapezoid(open_channel, grid, initial=0)
smeared = 6 * trapezoid((x_test - grid) * smooth_escape, grid)
tunnel_formula = x_test**3 + np.pi**2 * tunnel_width**2 * x_test
assert abs(smeared / tunnel_formula - 1) < 1e-4
tunnel_shift = fitted_shift(
    excess**3 + np.pi**2 * tunnel_width**2 * excess)

# Depth factor, and band bending for a uniform field in silicon, which leaves out
# screening by channel electrons
depth_factor = absorption * escape_length / (1 + absorption * escape_length)
depth_integral = quad(lambda z: absorption * np.exp(
    -absorption * z - z / escape_length), 0, 100)[0]
assert abs(depth_integral - depth_factor) < 1e-8
emission_depth = 1 / (absorption + 1 / escape_length)
silicon_field = field * eps_oxide / eps_silicon
bend = silicon_field * emission_depth


def bent_cube(x):
    return x**3 + 3 * x**2 * bend + 6 * x * bend**2 + 6 * bend**3


bent_integral = quad(lambda z: np.exp(-z / emission_depth) / emission_depth
                     * (x_test + silicon_field * z)**3, 0, 100)[0]
assert abs(bent_integral / bent_cube(x_test) - 1) < 1e-7
bending_shift = fitted_shift(bent_cube(excess))

# Channel electrons, with absorption shared equally among all valence electrons.
# If only those within W of the edge absorb, about a third of them, the first
# yield ratio is about 0.32 and the threshold error about -0.027 eV.
sheet_density = eps_oxide * field / (4 * np.pi * coulomb)
channel_share = sheet_density / (valence_density * emission_depth)
channel_yield = channel_share * escape_probability(excess + gap)
channel_shift = fitted_shift(cubic_yield(excess) + channel_yield)

# Gaussian thermal smear of standard deviation kT, by Gauss-Hermite quadrature
points, hermite = np.polynomial.hermite_e.hermegauss(8)
thermal_cube = np.array([np.sum(hermite * (x + kT * points)**3)
                         / np.sum(hermite) for x in excess])
thermal_shift = fitted_shift(thermal_cube)
hole_fraction = 1 / (1 + np.exp(1.0 / kT))

# Absorption falling across the photon window by 20 percent of its mid-window value
alpha = absorption * (1 - 0.2 * (photon - photon.mean()) / np.ptp(photon))
drift = alpha * escape_length / (1 + alpha * escape_length)
drift_shift = fitted_shift(drift * excess**3)
root_shift = fitted_shift(excess**2.5)
step_shift = fitted_shift([cone_yield(x, reflect=True) for x in excess])

# Dark tunnelling from the conduction edge through a triangular barrier
electron_barrier = barrier_zero_field - gap
triangle_width = electron_barrier / field
assert triangle_width < oxide_thickness
dark_exponent = 4 * np.sqrt(2 / hbar2_over_m) * electron_barrier**1.5 / (3 * field)
dark_action = 2 * quad(lambda z: np.sqrt(max(
    2 * (electron_barrier - field * z) / hbar2_over_m, 0)),
    0, triangle_width)[0]
assert abs(dark_action / dark_exponent - 1) < 1e-6

oxide_factor = np.exp(-top_position / oxide_path)
device_yield = depth_factor * oxide_factor * cubic_yield(excess)
current = absorbed_power * device_yield / photon
recovered = barrier + fitted_shift(counted_values) + lowering

print(f"Zero-field barrier, rough: {barrier_zero_field:.2f} eV")
print(f"Silicon gap, rough: {gap:.2f} eV")
print(f"Oxide field: {field * 10:.2f} MV/cm")
print(f"Oxide thickness: {oxide_thickness:.0f} nm")
print(f"Optical permittivity, relative: {eps_optical:.2f}")
print(f"Static permittivities, oxide and Si: {eps_oxide}, {eps_silicon}")
print(f"Masses, oxide and Si: {mass_oxide}, {mass_silicon} m0")
print(f"Ramp width W: {ramp_width:.2f} eV")
print(f"Absorption coefficient: {absorption * 1e7:.2e} 1/cm")
print(f"Si escape length: {escape_length:.2f} nm")
print(f"Oxide scattering length: {oxide_path:.2f} nm")
print(f"Valence electron density: {valence_density * 1e21:.2e} 1/cm3")
print(f"Image-force lowering: {lowering:.4f} eV")
print(f"Barrier-top position: {top_position:.3f} nm")
print(f"Barrier in the field: {barrier:.4f} eV")
print(f"Kinetic energy V: {V:.4f} eV")
print(f"Escape slope c: {slope:.5f} 1/eV")
print(f"Cubic coefficient c/(3W^2): {slope / (3 * ramp_width**2):.4e} 1/eV3")
print(f"Depth factor: {depth_factor:.4f}")
print(f"Oxide scattering factor: {oxide_factor:.4f}")
print("h nu eV | x eV | cubic Y | counted Y | device Y")
for i, energy in enumerate(photon):
    print(f"{energy:.1f} | {excess[i]:.4f} | {cubic_yield(excess[i]):.3e} | "
          f"{counted_values[i]:.3e} | {device_yield[i]:.3e}")
print("Cube roots of cubic Y:", np.round(np.cbrt(cubic_yield(excess)), 5))
print(f"Absorbed power: {absorbed_power * 1e3:.1f} mW/cm2")
print(f"Photocurrent at {photon[5]:.1f} eV: {current[5]:.3e} A/cm2")
print(f"Counted exponent near threshold: {counted_exponent:.4f}")
print(f"Square-root edge exponent: {root_exponent:.4f}")
print(f"Abrupt-step exponent: {step_exponent:.4f}")
print(f"Zero-field barrier from counted fit: {recovered:.4f} eV")
print(f"Barrier hbar omega, width w: {hbar_omega:.4f}, {tunnel_width:.4f} eV")
print(f"Si field: {silicon_field * 10:.4f} MV/cm")
print(f"Emission depth, bending f: {emission_depth:.3f} nm, {bend:.4f} eV")
print(f"Channel sheet density: {sheet_density * 1e14:.3e} 1/cm2")
print(f"Channel/valence yield (all valence electrons absorb), first and last: "
      f"{channel_yield[0] / cubic_yield(excess[0]):.4f}, "
      f"{channel_yield[-1] / cubic_yield(excess[-1]):.4f}")
print(f"Temperature, kT: {temperature:.0f} K, {kT:.5f} eV")
print(f"Hole fraction, Fermi level 1 eV above edge: {hole_fraction:.2e}")
print(f"Threshold error, cone curvature: {cone_shift:+.4f} eV")
print(f"Threshold error, tunnelling at a parabolic top: {tunnel_shift:+.4f} eV")
print(f"Threshold error, Si band bending in a uniform field: {bending_shift:+.4f} eV")
print(f"Threshold error, channel electrons (all valence electrons absorb): {channel_shift:+.4f} eV")
print(f"Threshold error, Gaussian thermal smear: {thermal_shift:+.4f} eV")
print(f"Threshold error, 20% absorption fall: {drift_shift:+.4f} eV")
print(f"Threshold error, square-root edge: {root_shift:+.4f} eV")
print(f"Threshold error, abrupt step and cone: {step_shift:+.4f} eV")
print(f"Dark tunnelling, log10 probability: {-dark_exponent / np.log(10):.1f}")
print(f"Field / rough breakdown field: {field / breakdown_field:.2f}")
print("PASS")
```

Printed output:

```
Zero-field barrier, rough: 4.30 eV
Silicon gap, rough: 1.10 eV
Oxide field: 1.00 MV/cm
Oxide thickness: 50 nm
Optical permittivity, relative: 2.10
Static permittivities, oxide and Si: 3.9, 11.7
Masses, oxide and Si: 0.4, 1.0 m0
Ramp width W: 3.00 eV
Absorption coefficient: 2.00e+06 1/cm
Si escape length: 2.00 nm
Oxide scattering length: 3.00 nm
Valence electron density: 2.00e+23 1/cm3
Image-force lowering: 0.2619 eV
Barrier-top position: 1.309 nm
Barrier in the field: 4.0381 eV
Kinetic energy V: 2.9381 eV
Escape slope c: 0.03404 1/eV
Cubic coefficient c/(3W^2): 1.2606e-03 1/eV3
Depth factor: 0.2857
Oxide scattering factor: 0.6463
h nu eV | x eV | cubic Y | counted Y | device Y
4.3 | 0.2619 | 2.263e-05 | 2.177e-05 | 4.180e-06
4.4 | 0.3619 | 5.973e-05 | 5.662e-05 | 1.103e-05
4.5 | 0.4619 | 1.242e-04 | 1.161e-04 | 2.293e-05
4.6 | 0.5619 | 2.236e-04 | 2.062e-04 | 4.129e-05
4.7 | 0.6619 | 3.655e-04 | 3.324e-04 | 6.749e-05
4.8 | 0.7619 | 5.574e-04 | 5.004e-04 | 1.029e-04
4.9 | 0.8619 | 8.070e-04 | 7.150e-04 | 1.490e-04
5.0 | 0.9619 | 1.122e-03 | 9.812e-04 | 2.072e-04
Cube roots of cubic Y: [0.02829 0.03909 0.04989 0.06069 0.0715  0.0823  0.0931  0.1039 ]
Absorbed power: 1.0 mW/cm2
Photocurrent at 4.8 eV: 2.145e-08 A/cm2
Counted exponent near threshold: 2.9934
Square-root edge exponent: 2.5000
Abrupt-step exponent: 3.4967
Zero-field barrier from counted fit: 4.2852 eV
Barrier hbar omega, width w: 0.1706, 0.0271 eV
Si field: 0.3333 MV/cm
Emission depth, bending f: 1.429 nm, 0.0476 eV
Channel sheet density: 2.155e+12 1/cm2
Channel/valence yield (all valence electrons absorb), first and last: 0.1091, 0.0029
Temperature, kT: 300 K, 0.02585 eV
Hole fraction, Fermi level 1 eV above edge: 1.59e-17
Threshold error, cone curvature: -0.0148 eV
Threshold error, tunnelling at a parabolic top: -0.0099 eV
Threshold error, Si band bending in a uniform field: -0.0567 eV
Threshold error, channel electrons (all valence electrons absorb): -0.0094 eV
Threshold error, Gaussian thermal smear: -0.0028 eV
Threshold error, 20% absorption fall: -0.0232 eV
Threshold error, square-root edge: -0.1083 eV
Threshold error, abrupt step and cone: +0.0256 eV
Dark tunnelling, log10 probability: -107.4
Field / rough breakdown field: 0.10
PASS
```
